# Delta1 Quantum-Well Levels in Fe(001) Between MgO and Cr: verification in Python

```python
"""Delta1 quantum-well levels of an Fe(001) film between MgO and Cr.

Result under test: levels obey 2*k*D + phi_MgO + phi_Cr = 2*pi*nu, with
phi_j = -2*atan(m_Fe*kappa_j/(m_j*k)), and they move with thickness as
dE/dD = -2*(E-E_b)/D_eff, D_eff = D + (hbar*v/2)*d(phi_MgO+phi_Cr)/dE.
E: energy from the Fe Fermi level (eV); E_b: Fe band bottom;
D: Fe thickness (nm); k, kappa_j: propagating and decaying wavevectors (1/nm);
nu: number of nodes. Masses are in units of the free-electron mass.
The independent road is diagonalization of the complete layered Hamiltonian.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

# hbar^2/(2 m0) in eV nm^2
C = const.hbar**2 / (2 * const.m_e * const.e) * 1e18

# Rough round parameters of a parabolic model, not a fit to the real Fe band.
# An approximate LSDA majority Delta1 band of bcc Fe has k near 10/nm at the
# Fermi level, about twice the value here. That means a thickness period near
# 2 layers and a one-layer shift of roughly -0.4 to -0.5 eV near that level,
# so the period and shifts computed below are not predictions for real films.
SPACING = 0.143
LAYERS = 10
E_BOTTOM = -1.0
M_FE = 1.0
E_MGO, M_MGO = 3.5, 0.4
E_CR, M_CR = 1.5, 1.0
L_MGO = 2.0
TEMPERATURE = 300.0
MEAN_FREE_PATH = 5.0
CELLS_PER_LAYER = 60
H = SPACING / CELLS_PER_LAYER


def k_fe(energy, mass=M_FE):
    return np.sqrt(mass * (energy - E_BOTTOM) / C)


def kappa(energy, edge, mass):
    return np.sqrt(mass * max(edge - energy, 0.0) / C)


def phase(energy, edge, mass, m_fe=M_FE):
    ratio = m_fe * kappa(energy, edge, mass) / (mass * k_fe(energy, m_fe))
    return -2 * np.arctan(ratio)


def round_trip(energy, thickness, m_fe=M_FE, e_cr=E_CR):
    return (2 * k_fe(energy, m_fe) * thickness
            + phase(energy, E_MGO, M_MGO, m_fe)
            + phase(energy, e_cr, M_CR, m_fe))


def phase_levels(thickness, m_fe=M_FE, e_cr=E_CR):
    count = int(np.floor(round_trip(e_cr, thickness, m_fe, e_cr)
                         / (2 * np.pi))) + 1
    return np.array([
        brentq(lambda e: round_trip(e, thickness, m_fe, e_cr)
               - 2 * np.pi * nu, E_BOTTOM + 1e-9, e_cr, xtol=1e-13)
        for nu in range(count)])


def phase_slope(energy, edge, mass):
    r = M_FE * kappa(energy, edge, mass) / (mass * k_fe(energy))
    return r / (1 + r**2) * (1 / (edge - energy) + 1 / (energy - E_BOTTOM))


def effective_thickness(energy, thickness):
    half_hbar_v = (energy - E_BOTTOM) / k_fe(energy)
    slopes = (phase_slope(energy, E_MGO, M_MGO)
              + phase_slope(energy, E_CR, M_CR))
    return thickness + half_hbar_v * slopes


def grid_levels(fe_cells, cr_nm=4.0, rise=0.0, top=E_CR, vectors=False):
    """Finite-volume eigenstates; rise tilts MgO upward away from Fe (eV)."""
    n_mgo, n_cr = round(L_MGO / H), round(cr_nm / H)
    distance = (np.arange(n_mgo)[::-1] + 0.5) * H
    potential = np.concatenate([
        E_MGO + rise * distance / L_MGO,
        np.full(fe_cells, E_BOTTOM), np.full(n_cr, E_CR)])
    mass = np.concatenate([
        np.full(n_mgo, M_MGO), np.full(fe_cells, M_FE),
        np.full(n_cr, M_CR)])
    link = C / H**2 * 2 / (mass[:-1] + mass[1:])
    diagonal = potential.copy()
    diagonal[:-1] += link
    diagonal[1:] += link
    diagonal[0] += 2 * C / (H**2 * mass[0])
    diagonal[-1] += 2 * C / (H**2 * mass[-1])
    return eigh_tridiagonal(diagonal, -link, eigvals_only=not vectors,
                            select='v', select_range=(E_BOTTOM, top))


D10, D11 = LAYERS * SPACING, (LAYERS + 1) * SPACING
E10, E11 = phase_levels(D10), phase_levels(D11)
G10, states = grid_levels(LAYERS * CELLS_PER_LAYER, vectors=True)
G11 = grid_levels((LAYERS + 1) * CELLS_PER_LAYER)

# Energies, number of levels and one-layer shifts from diagonalization
assert len(E10) == len(G10) and len(E11) == len(G11)
grid_error = max(np.max(abs(E10 - G10)), np.max(abs(E11 - G11)))
assert grid_error < 1e-3  # second-order grid error
n_common = min(len(E10), len(E11))
shift = E11[:n_common] - E10[:n_common]
grid_shift = G11[:n_common] - G10[:n_common]
assert np.max(abs(shift - grid_shift)) < 1e-3
assert np.all(shift < 0)

# The integer is the number of nodes
for nu in range(len(G10)):
    psi = states[:, nu]
    psi = psi[abs(psi) > 1e-6 * np.max(abs(psi))]
    assert np.count_nonzero(psi[1:] * psi[:-1] < 0) == nu

# Cr confines below its Delta1 edge, not above it
thin = grid_levels(LAYERS * CELLS_PER_LAYER, 4.0, top=E_CR + 0.3)
thick = grid_levels(LAYERS * CELLS_PER_LAYER, 5.0, top=E_CR + 0.3)
n_bound = len(E10)
bound_change = np.max(abs(thin[:n_bound] - thick[:n_bound]))
open_change = abs(thin[n_bound] - thick[n_bound])
assert bound_change < 1e-6 and open_change > 1e-3

# Thickness derivative against differences of independently solved roots
D_eff = np.array([effective_thickness(e, D10) for e in E10])
slope = -2 * (E10 - E_BOTTOM) / D_eff
step = 1e-4
root_slope = (phase_levels(D10 + step) - phase_levels(D10 - step)) / (2 * step)
assert np.allclose(slope, root_slope, rtol=1e-4)
linear = slope[:n_common] * SPACING
scaled = ((E10 - E_BOTTOM) * ((D_eff / (D_eff + SPACING))**2 - 1))[:n_common]
assert np.all(abs(linear) > abs(shift))
assert np.all(abs(scaled / shift - 1) < 0.05)  # constant-penetration estimate

# First level above the Fermi level, and recurrence with thickness
p = int(np.where(E10 > 0)[0][0])
Ep, kp = E10[p], k_fe(E10[p])
recurrence_cells = round((D10 + np.pi / kp) / H)
recurrence = grid_levels(recurrence_cells)[p + 1]
assert abs(recurrence - Ep) < 3e-3  # thickness is rounded to a grid cell
period_layers = np.pi / (k_fe(0.0) * SPACING)

# Sizes of effects outside the ideal model
kT = const.k * TEMPERATURE / const.e
half_x = brentq(lambda x: 1 / np.cosh(x / 2)**2 - 0.5, 0, 5)
thermal_width = 2 * half_x * kT
kap = kappa(Ep, E_MGO, M_MGO)


def transverse_weight(q):
    return q * np.exp(-2 * L_MGO * (np.sqrt(kap**2 + q**2) - kap))


mean_q2 = (quad(lambda q: q**2 * transverse_weight(q), 0, 20)[0]
           / quad(transverse_weight, 0, 20)[0])
assert abs(mean_q2 / (kap / L_MGO) - 1) < 0.15  # leading thick-barrier law
transverse_energy = C * mean_q2 / M_FE
scattering_width = 2 * (Ep - E_BOTTOM) / kp / MEAN_FREE_PATH
cosine_change = (4 * C / (M_FE * SPACING**2) * np.sin(kp * SPACING / 2)**2
                 - C * kp**2 / M_FE)
mass_change = phase_levels(D10, m_fe=1.1 * M_FE)[p] - Ep
edge_change = phase_levels(D10, e_cr=E_CR + 0.5)[p] - Ep
plane_change = abs(slope[p]) * SPACING / 4
field_change = grid_levels(LAYERS * CELLS_PER_LAYER, rise=Ep)[p] - G10[p]
tunnel_factor = np.exp(-2 * kap * L_MGO)

print("Energies are measured from the Fe Fermi level")
print(f"hbar^2/(2 m0) = {C:.5f} eV nm^2")
print(f"Layer spacing = {SPACING:.3f} nm; layers = {LAYERS}")
print(f"Fe thickness: before {D10:.3f}, after {D11:.3f} nm")
print(f"Fe band bottom = {E_BOTTOM:.2f} eV; mass = {M_FE:.2f} m0")
print(f"MgO edge = {E_MGO:.2f} eV; mass = {M_MGO:.2f} m0")
print(f"Cr edge = {E_CR:.2f} eV; mass = {M_CR:.2f} m0")
print(f"Round trip/(2 pi) at Cr edge, before = "
      f"{round_trip(E_CR, D10)/(2*np.pi):.3f}")
print(f"Round trip/(2 pi) at Cr edge, after = "
      f"{round_trip(E_CR, D11)/(2*np.pi):.3f}")
print(f"Number of levels: before {len(E10)}, after {len(E11)}")
for trial in (0.0, 0.2, 0.4):
    print(f"Trial E = {trial:.1f} eV: round trip/(2 pi) = "
          f"{round_trip(trial, D10)/(2*np.pi):.4f}")
print("Before: nu, E (eV), k (1/nm), phi_MgO, phi_Cr (rad)")
for nu, e in enumerate(E10):
    print(f"{nu} {e:.4f} {k_fe(e):.4f} {phase(e, E_MGO, M_MGO):.4f} "
          f"{phase(e, E_CR, M_CR):.4f}")
print("One layer: nu, E after, shift, linear, scaled (all eV)")
for nu in range(n_common):
    print(f"{nu} {E11[nu]:.4f} {shift[nu]:.4f} "
          f"{linear[nu]:.4f} {scaled[nu]:.4f}")
print(f"Largest grid/phase energy difference = {grid_error*1000:.3f} meV")
print(f"Cr 4 to 5 nm: bound-level change = {bound_change*1000:.1e} meV")
print(f"Cr 4 to 5 nm: first state above edge = {open_change*1000:.2f} meV")
print(f"Parabolic-model period at Fermi level = {period_layers:.2f} layers")
print(f"Selected level nu = {p}; E = {Ep:.4f} eV")
print(f"Its 2kD = {2*kp*D10:.4f} rad")
print(f"Its kappa: MgO {kap:.3f}, Cr {kappa(Ep, E_CR, M_CR):.3f} 1/nm")
print(f"Its D_eff = {D_eff[p]:.4f} nm; dE/dD = {slope[p]:.4f} eV/nm")
print(f"Its one-layer shift = {shift[p]*1000:.1f} meV")
print(f"Spacing to next higher level = {(E10[p+1]-Ep)*1000:.0f} meV")
print(f"Thermal FWHM at {TEMPERATURE:.0f} K = {thermal_width*1000:.0f} meV")
print(f"Mean in-plane energy, {L_MGO:.1f} nm MgO = "
      f"{transverse_energy*1000:.0f} meV")
print(f"Scattering width, path {MEAN_FREE_PATH:.1f} nm = "
      f"{scattering_width*1000:.0f} meV")
print(f"Cosine-band change at fixed k = {cosine_change*1000:.0f} meV")
print(f"Fe mass +10%: level change = {mass_change*1000:.0f} meV")
print(f"Cr edge +0.5 eV: level change = {edge_change*1000:.0f} meV")
print(f"Interface moved by s/4: size = {plane_change*1000:.0f} meV")
print(f"MgO field at level bias: change = {field_change*1000:.2f} meV")
print(f"MgO tunnelling exponential = {tunnel_factor:.1e}")
print("verified")
```

Running it gives:

```
Energies are measured from the Fe Fermi level
hbar^2/(2 m0) = 0.03810 eV nm^2
Layer spacing = 0.143 nm; layers = 10
Fe thickness: before 1.430, after 1.573 nm
Fe band bottom = -1.00 eV; mass = 1.00 m0
MgO edge = 3.50 eV; mass = 0.40 m0
Cr edge = 1.50 eV; mass = 1.00 m0
Round trip/(2 pi) at Cr edge, before = 3.383
Round trip/(2 pi) at Cr edge, after = 3.752
Number of levels: before 4, after 4
Trial E = 0.0 eV: round trip/(2 pi) = 1.6537
Trial E = 0.2 eV: round trip/(2 pi) = 1.9142
Trial E = 0.4 eV: round trip/(2 pi) = 2.1563
Before: nu, E (eV), k (1/nm), phi_MgO, phi_Cr (rad)
0 -0.8556 1.9470 -2.9123 -2.6561
1 -0.4268 3.8788 -2.6674 -2.1429
2 0.2694 5.7722 -2.3867 -1.5553
3 1.1783 7.5614 -2.0423 -0.7337
One layer: nu, E after, shift, linear, scaled (all eV)
0 -0.8781 -0.0225 -0.0255 -0.0225
1 -0.5152 -0.0885 -0.1001 -0.0884
2 0.0780 -0.1914 -0.2150 -0.1905
3 0.8732 -0.3052 -0.3299 -0.2959
Largest grid/phase energy difference = 0.057 meV
Cr 4 to 5 nm: bound-level change = 2.0e-08 meV
Cr 4 to 5 nm: first state above edge = 8.68 meV
Parabolic-model period at Fermi level = 4.29 layers
Selected level nu = 2; E = 0.2694 eV
Its 2kD = 16.5084 rad
Its kappa: MgO 5.824, Cr 5.683 1/nm
Its D_eff = 1.6886 nm; dE/dD = -1.5035 eV/nm
Its one-layer shift = -191.4 meV
Spacing to next higher level = 909 meV
Thermal FWHM at 300 K = 91 meV
Mean in-plane energy, 2.0 nm MgO = 121 meV
Scattering width, path 5.0 nm = 88 meV
Cosine-band change at fixed k = -70 meV
Fe mass +10%: level change = -90 meV
Cr edge +0.5 eV: level change = 23 meV
Interface moved by s/4: size = 54 meV
MgO field at level bias: change = 0.16 meV
MgO tunnelling exponential = 7.6e-11
verified
```
